# Acoustic scattering from thermal strain treated as static disorder: a program that tests the result

```python
"""Thermal strain as static disorder for electrons.

Result under test: the potential V = D div u of a classical isotropic elastic
solid has the correlator W delta(r-r'), W = D^2 kT / c_l, and scatters
electrons at the rate 1/tau = (2 pi / hbar) W g(E).
D: deformation potential; u: displacement; c_l: longitudinal stiffness;
g: density of states per volume, spin and valley; m_d: density-of-states mass;
m_c: conductivity mass; v_s: longitudinal sound speed.
Silicon parameters below are rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.fft import fftn, ifftn
from scipy.integrate import quad

hbar, kB, e, m0 = sc.hbar, sc.k, sc.e, sc.m_e
pi = np.pi


def dos(E, m, hb=hbar):
    return m * np.sqrt(2 * m * np.maximum(E, 0)) / (2 * pi**2 * hb**3)


def static_rate(W, E, m, hb=hbar):
    return 2 * pi / hb * W * dos(E, m, hb)


def stiffness(c11, c12, c44):
    C = np.diag([c11 - c12] * 3 + [c44] * 3).astype(float)
    C[:3, :3] += c12
    return C


def strain_response(q, w, c11, c12, c44):
    """w . Gamma^-1 . w for unit vectors q; times kT it is the correlator."""
    G = (c12 + c44) * q[:, :, None] * q[:, None, :]
    for i in range(3):
        G[:, i, i] = c44 + (c11 - c44) * q[:, i]**2
    x = np.linalg.solve(G, w[:, :, None])[:, :, 0]
    return np.sum(w * x, axis=1)


# ---- Dilatation covariance from the inverse of a real-space energy matrix
def lattice_covariance(c11, c12, c44, n=5):
    one = np.eye(n)
    d = (np.roll(one, 1, axis=1) - np.roll(one, -1, axis=1)) / 2
    X = np.kron(np.kron(d, one), one)
    Y = np.kron(np.kron(one, d), one)
    Z = np.kron(np.kron(one, one), d)
    O = np.zeros_like(X)
    B = np.block([[X, O, O], [O, Y, O], [O, O, Z],
                  [O, Z, Y], [Z, O, X], [Y, X, O]])
    H = B.T @ np.kron(stiffness(c11, c12, c44), np.eye(n**3)) @ B
    div = np.hstack([X, Y, Z])
    return div @ np.linalg.pinv(H, rcond=1e-10, hermitian=True) @ div.T


lam, mu = 1.0, 0.7
cl_model, K_model = lam + 2 * mu, lam + 2 * mu / 3
cov = lattice_covariance(cl_model, lam, mu)
sites = len(cov)
white = (np.eye(sites) - 1 / sites) / cl_model
assert np.allclose(cov, white, atol=1e-9)
free_strain = np.linalg.inv(stiffness(cl_model, lam, mu))[:3, :3].sum()
assert abs(free_strain * K_model - 1) < 1e-12

c11, c12, c44 = 166e9, 64e9, 80e9
cov_cubic = lattice_covariance(1.66, 0.64, 0.80)
s = np.sin(2 * pi * np.arange(5) / 5)
qs = np.array(np.meshgrid(s, s, s, indexing="ij")).reshape(3, -1).T[1:]
qs /= np.linalg.norm(qs, axis=1)[:, None]
mode_sum = strain_response(qs, qs, 1.66, 0.64, 0.80).sum() / 125
assert abs(cov_cubic[0, 0] / mode_sum - 1) < 1e-8

# ---- Wave evolution in white noise, units hbar = m = grid step = 1
n, dt, steps, runs, W_sim = 32, 0.25, 72, 16, 0.04
k1 = 2 * pi * np.fft.fftfreq(n)
ksq = k1[:, None, None]**2 + k1[None, :, None]**2 + k1[None, None, :]**2
half = np.exp(-0.25j * dt * ksq)
rng = np.random.default_rng(7)
amp = np.zeros(steps, complex)
mom = np.zeros(steps)
for _ in range(runs):
    V = np.sqrt(W_sim) * rng.standard_normal((n, n, n))
    phase = np.exp(-1j * dt * (V - V.mean()))
    psi = np.zeros((n, n, n), complex)
    psi[6, 0, 0] = 1
    for j in range(steps):
        psi = half * fftn(phase * ifftn(half * psi))
        amp[j] += psi[6, 0, 0] / runs
        weight = (psi.real**2 + psi.imag**2).sum(axis=(1, 2))
        mom[j] += weight @ k1 / runs
t = dt * np.arange(1, steps + 1)
late = t >= 4
rate_amp = -2 * np.polyfit(t[late], np.log(abs(amp[late])), 1)[0]
rate_mom = -np.polyfit(t[late], np.log(mom[late]), 1)[0]
rate_pred = static_rate(W_sim, k1[6]**2 / 2, 1.0, 1.0)
kl_sim = k1[6]**2 / rate_pred
# tolerances cover sampling noise and corrections of order 1/(k l)
assert abs(rate_amp / rate_pred - 1) < 0.06
assert abs(rate_mom / rate_pred - 1) < 0.08

# ---- Silicon model, electrons in one of six valleys
T, D = 100.0, 9 * e
ml, mt = 0.92 * m0, 0.19 * m0
md, mc = (ml * mt**2)**(1 / 3), 3 / (1 / ml + 2 / mt)
rho, eps = 2330.0, 11.7 * sc.epsilon_0
cl = (3 * c11 + 2 * c12 + 4 * c44) / 5
K = (c11 + 2 * c12) / 3
vs = np.sqrt(cl / rho)
kT = kB * T
W = D**2 * kT / cl
k = np.sqrt(2 * md * kT) / hbar
rate = static_rate(W, kT, md)
closed = np.sqrt(2) * md**1.5 * D**2 * kT**1.5 / (pi * hbar**4 * cl)
assert abs(rate / closed - 1) < 1e-12

# state count in a thin ellipsoidal shell, box side 2 pi, hbar = 1
a, b = mt / m0, ml / m0
ix, iz = np.arange(-45, 46), np.arange(-95, 96)
En = (ix[:, None, None]**2 / (2 * a) + ix[None, :, None]**2 / (2 * a)
      + iz[None, None, :]**2 / (2 * b))
E0, dE = 4000.0, 200.0
count = np.sum(abs(En - E0) < dE) / (2 * dE)
count_ratio = count / ((2 * pi)**3 * dos(E0, md / m0, 1.0))
assert abs(count_ratio - 1) < 0.01


# ---- Full absorption plus emission rate at fixed c_l
def phonon_rate(v):
    ks = md * v / hbar
    pref = D**2 * md * v / (4 * pi * cl * hbar**2 * k)

    def absorb(q):
        return q * q / np.expm1(hbar * v * k * q / kT)

    def emit(q):
        return absorb(q) + q * q
    low = 1e-10
    top = 2 * ks / k
    total = (quad(absorb, low, 2 + top, epsabs=0, epsrel=1e-11)[0]
             + quad(emit, low, 2 - top, epsabs=0, epsrel=1e-11)[0])
    return pref * k**3 * total


dev = phonon_rate(vs) / rate - 1
dev_slow = phonon_rate(vs / 10) / rate - 1
assert abs(dev) < 0.05
assert abs(dev / dev_slow / 100 - 1) < 0.1
x = 2 * hbar * vs * k / kT
levels = np.arange(400)
boltz = np.exp(-levels * x)
quantum = x * np.sum((levels + 0.5) * boltz) / boltz.sum()
assert abs(quantum / (x / 2 / np.tanh(x / 2)) - 1) < 1e-10

# ---- Mobility from velocity diffusion, and rough intervalley couplings
modes = [(12, 0.5, 1), (19, 0.8, 1), (62, 11, 1),
         (19, 0.3, 4), (47, 2.0, 4), (59, 2.0, 4)]


def intervalley(E, temp, mode_list=modes):
    out = 0 * E
    for meV, coupling, Z in mode_list:
        hw = meV * 1e-3 * e
        N = 1 / np.expm1(hw / (kB * temp))
        pref = Z * pi * (coupling * 1e10 * e)**2 * hbar / (rho * hw)
        out = out + pref * (N * dos(E + hw, md) + (N + 1) * dos(E - hw, md))
    return out


soft = intervalley(kT, T, [(0.01, 1.0, 1)])
W_soft = (1e10 * e)**2 * kT / (rho * (1e-5 * e / hbar)**2)
assert abs(soft / static_rate(W_soft, kT, md) - 1) < 1e-3


def mobility(temp, extra=False, points=4000):
    y = (np.arange(points) + 0.5) * 6 / points
    E = kB * temp * y**2
    r = static_rate(D**2 * kB * temp / cl, E, md)
    if extra:
        r = r + intervalley(E, temp)
    f = y**2 * np.exp(-y**2)
    diffusion = np.sum(f * 2 * E / (3 * mc) / r) / np.sum(f)
    return e * diffusion / (kB * temp)


mob = mobility(T)
mob_closed = (2 * np.sqrt(2 * pi) * e * hbar**4 * cl
              / (3 * mc * md**1.5 * D**2 * kT**1.5))
assert abs(mob / mob_closed - 1) < 1e-4
mob_iv, mob300, mob300_iv = mobility(T, True), mobility(300), mobility(300, True)
mesh_shift = mobility(T, True, 8000) / mob_iv - 1
assert abs(mesh_shift) < 1e-3


# ---- Elastic anisotropy and shear part of the valley coupling
def directions(nz):
    z, wz = np.polynomial.legendre.leggauss(nz)
    phi = 2 * pi * (np.arange(2 * nz) + 0.5) / (2 * nz)
    r = np.sqrt(1 - z**2)[:, None]
    v = np.stack([r * np.cos(phi), r * np.sin(phi),
                  z[:, None] + 0 * phi], axis=-1).reshape(-1, 3)
    return v, np.repeat(wz / (4 * nz), 2 * nz)


def valley_D(nz, Xi_d=1.0, Xi_u=10.0):
    v, wt = directions(nz)
    q = v * np.sqrt([mt, mt, ml])
    q /= np.linalg.norm(q, axis=1)[:, None]
    w = Xi_d * q
    w[:, 2] += Xi_u * q[:, 2]
    return np.sqrt(cl * np.sum(wt * strain_response(q, w, c11, c12, c44)))


v, wt = directions(24)
aniso = cl * strain_response(v, v, c11, c12, c44)
D_valley = valley_D(24)
D_shift = valley_D(48) - D_valley
assert abs(D_shift) < 1e-3

# ---- Other neglected effects at the example's own numbers
dens = 1e19
kappa = np.sqrt(dens * e**2 / (eps * kT))


def coulomb(lnu):
    u = np.exp(lnu)
    return u * u * (e**2 / eps / (2 * k**2 * u + kappa**2))**2 / W


imp = dens * 0.5 * quad(coulomb, np.log(1e-12), np.log(2), limit=200)[0]
Nc = 12 * (md * kT / (2 * pi * hbar**2))**1.5
aE = 0.5 * kT / e
nonpar = (1 + 2 * aE) * np.sqrt(1 + aE) - 1
qD = (24 * pi**2)**(1 / 3) / 0.543e-9
rms_all = np.sqrt(W * qD**3 / (6 * pi**2))
rms_long = np.sqrt(W * (2 * k)**3 / (6 * pi**2))
vel = hbar * k / md
meV = 1e-3 * e

print("TESTS (dimensionless)")
print(f"lattice: c_l*variance/kT on site      {cov[0, 0]*cl_model:.6f}")
print(f"lattice: c_l*covariance/kT neighbour  {cov[0, 1]*cl_model:.6f}")
print(f"lattice: number of sites              {sites}")
print(f"free uniform strain: c_l*var*vol/kT   {free_strain*cl_model:.4f}")
print(f"wave test: noise strength W           {W_sim:.3f}")
print(f"wave test: wave number k              {k1[6]:.4f}")
print(f"wave test: k times mean free path     {kl_sim:.1f}")
print(f"wave test: golden-rule rate           {rate_pred:.5f}")
print(f"wave test: rate from amplitude        {rate_amp:.5f}")
print(f"wave test: rate from momentum         {rate_mom:.5f}")
print(f"ellipsoid state count / formula       {count_ratio:.4f}")
print("SILICON MODEL, rough typical inputs; k, speed, path: sphere of mass m_d")
print(f"temperature                    {T:.0f} K")
print(f"kT                             {kT/meV:.3f} meV")
print(f"deformation potential D        {D/e:.1f} eV")
print(f"masses m_l, m_t                {ml/m0:.2f}, {mt/m0:.2f} m0")
print(f"masses m_d, m_c                {md/m0:.4f}, {mc/m0:.4f} m0")
print(f"C11, C12, C44                  {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"c_l (direction mean), K        {cl/1e9:.1f}, {K/1e9:.1f} GPa")
print(f"density, sound speed           {rho:.0f} kg/m3, {vs:.0f} m/s")
print(f"correlator strength W          {W/e**2*1e27:.4e} eV2 nm3")
print(f"wave number at E=kT            {k*1e-9:.4f} 1/nm")
print(f"density of states at E=kT      {dos(kT, md)*e*1e-27:.5f} 1/(eV nm3)")
print(f"scattering rate at E=kT        {rate*1e-12:.4f} 1/ps")
print(f"scattering time at E=kT        {1e12/rate:.3f} ps")
print(f"mean free path at E=kT         {vel/rate*1e9:.1f} nm")
print(f"acoustic mobility, 100 K       {mob*1e4:.0f} cm2/Vs")
print(f"acoustic mobility, 300 K       {mob300*1e4:.0f} cm2/Vs")
print("NEGLECTED EFFECTS (at 100 K, E=kT unless stated)")
print(f"sound speed / electron speed   {vs/vel:.4f}")
print(f"phonon energy at q=2k          {x*kT/meV:.3f} meV")
print(f"quantum strain factor at q=2k  {quantum:.5f}")
print(f"full phonon rate: deviation    {100*dev:.3f} %")
print(f"same, sound 10 times slower    {100*dev_slow:.5f} %")
print(f"hbar/tau                       {hbar*rate/meV:.4f} meV")
print(f"rms potential to zone edge     {rms_all/meV:.1f} meV (classical)")
print(f"rms potential, q<2k only       {rms_long/meV:.3f} meV")
print(f"cubic/isotropic W, mesh points min {aniso.min():.3f}, max {aniso.max():.3f}")
print(f"its direction mean             {np.sum(wt*aniso):.4f}")
print("valley couplings Xi_d, Xi_u    1, 10 eV (rough)")
print(f"rate-equivalent D with shear   {D_valley:.3f} eV, mesh shift {D_shift:.1e} eV")
print(f"mobility + intervalley, 100 K  {mob_iv*1e4:.0f} cm2/Vs")
print(f"mobility + intervalley, 300 K  {mob300_iv*1e4:.0f} cm2/Vs")
print(f"energy-mesh shift, 100 K       {100*mesh_shift:.1e} %")
print(f"carrier and impurity density   {dens*1e-6:.0e} 1/cm3")
print(f"impurity/acoustic rate         {imp:.4f}")
print(f"screening: kappa/(2k)          {kappa/(2*k):.5f}")
print(f"degeneracy: density/Nc         {dens/Nc:.1e}")
print(f"nonparabolic rate change       {100*nonpar:.2f} % (0.5 1/eV)")
print(f"field for drift = sound speed  {vs/mob/100:.1f} V/cm")
print("success")
```

Running it gives:

```
TESTS (dimensionless)
lattice: c_l*variance/kT on site      0.992000
lattice: c_l*covariance/kT neighbour  -0.008000
lattice: number of sites              125
free uniform strain: c_l*var*vol/kT   1.6364
wave test: noise strength W           0.040
wave test: wave number k              1.1781
wave test: k times mean free path     92.5
wave test: golden-rule rate           0.01500
wave test: rate from amplitude        0.01481
wave test: rate from momentum         0.01498
ellipsoid state count / formula       1.0012
SILICON MODEL, rough typical inputs; k, speed, path: sphere of mass m_d
temperature                    100 K
kT                             8.617 meV
deformation potential D        9.0 eV
masses m_l, m_t                0.92, 0.19 m0
masses m_d, m_c                0.3214, 0.2583 m0
C11, C12, C44                  166, 64, 80 GPa
c_l (direction mean), K        189.2, 98.0 GPa
density, sound speed           2330 kg/m3, 9011 m/s
correlator strength W          5.9108e-04 eV2 nm3
wave number at E=kT            0.2696 1/nm
density of states at E=kT      0.05762 1/(eV nm3)
scattering rate at E=kT        0.3251 1/ps
scattering time at E=kT        3.076 ps
mean free path at E=kT         298.7 nm
acoustic mobility, 100 K       15753 cm2/Vs
acoustic mobility, 300 K       3032 cm2/Vs
NEGLECTED EFFECTS (at 100 K, E=kT unless stated)
sound speed / electron speed   0.0928
phonon energy at q=2k          3.199 meV
quantum strain factor at q=2k  1.01145
full phonon rate: deviation    -1.990 %
same, sound 10 times slower    -0.02009 %
hbar/tau                       0.2140 meV
rms potential to zone edge     121.5 meV (classical)
rms potential, q<2k only       1.251 meV
cubic/isotropic W, mesh points min 0.927, max 1.136
its direction mean             1.0140
valley couplings Xi_d, Xi_u    1, 10 eV (rough)
rate-equivalent D with shear   10.325 eV, mesh shift 1.6e-08 eV
mobility + intervalley, 100 K  13912 cm2/Vs
mobility + intervalley, 300 K  1616 cm2/Vs
energy-mesh shift, 100 K       2.4e-05 %
carrier and impurity density   1e+13 1/cm3
impurity/acoustic rate         0.0105
screening: kappa/(2k)          0.00248
degeneracy: density/Nc         1.9e-06
nonparabolic rate change       1.08 % (0.5 1/eV)
field for drift = sound speed  57.2 V/cm
success
```
